# Branch points of one-dimensional bands: weak potentials and widely spaced wells: test program

```python
# Kohn branch point h of a 1D crystal: mu(E)=cos(ka), mu'(E0)=0, cosh(ha)=|mu(E0)|.
# Tested: (A) weak potential h = m Eg/(hbar^2 G)[1+O(V^2)], Eg true gap, G=2 pi n/a;
# (B) far wells h a = kap a - 1 - ln(|N+N-| a) - beta/a + O(1/a^2), kap=sqrt(2mEb)/hbar,
#     f(kap) growing-wave amplitude of one well, f'=1/(N+N-), beta=f''/(2f');
# (C) N-point mesh error of band 1 ~ (-1)^N A N^-1.5 exp(-N h a)/sqrt(pi),
#     A = sqrt(2 sinh(ha)/mu''(E0)).
# Delta chain V=-g sum delta, kap0=m g/hbar^2, s=kap0 a. C=hbar^2/2m. Units eV, nm.
import cmath, math
import numpy as np, sympy as sp, mpmath as mp
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import quad
mp.mp.dps = 70
C = sc.hbar**2/(2*sc.m_e)/sc.e*1e18
pi = math.pi
print(f"hbar^2/2m = {C:.6f} eV nm^2")

# two plane waves: the discriminant vanishes at q = +-i V/(C G)
E_, q_ = sp.symbols('E q')
c_, G_, V_ = sp.symbols('c G V', positive=True)
H2 = sp.Matrix([[c_*(q_+G_/2)**2, V_], [V_, c_*(q_-G_/2)**2]])
disc = sp.discriminant(sp.expand((H2-E_*sp.eye(2)).det()), E_)
roots = sp.solve(disc, q_)
assert len(roots) == 2 and all(sp.simplify(r**2+(V_/(c_*G_))**2) == 0 for r in roots)

def mu_f(E, g, a):
    k = cmath.sqrt(E/C)
    return (cmath.cos(k*a)-g/(2*C)*cmath.sin(k*a)/k).real
def mu_m(E, g, a):
    if E > 0:
        k = mp.sqrt(E/C); return mp.cos(k*a)-mp.mpf(g)/(2*C)*mp.sin(k*a)/k
    k = mp.sqrt(-E/C); return mp.cosh(k*a)-mp.mpf(g)/(2*C)*mp.sinh(k*a)/k
def newton(f, x, n):
    x = mp.mpf(x)
    for _ in range(n): x -= f(x)/mp.diff(f, x)
    return x
def e_low(g, a): return -C*(g/(2*C)+3/a)**2
def branch_f(g, a):
    r = minimize_scalar(lambda E: math.asinh(mu_f(E, g, a)), method='bounded',
                        bounds=(e_low(g, a), C*(pi/a)**2), options={'xatol': 1e-12})
    return r.x, math.acosh(-mu_f(r.x, g, a))/a
def branch(g, a):
    f = lambda E: mu_m(E, g, a)
    x = mp.mpf(branch_f(g, a)[0])
    for _ in range(6): x -= mp.diff(f, x)/mp.diff(f, x, 2)
    return x, mp.acosh(-f(x))/a, mp.diff(f, x, 2)
def weak_gap(g, a):
    top = C*(mp.pi/a)**2
    assert abs(mu_m(top, g, a)+1) < 1e-60
    return top-newton(lambda E: mu_m(E, g, a)+1, top-2*g/a, 9)
def secular_double_root(g, a, E0, h):
    M = 100000
    d = C*(np.arange(-2*M+1, 2*M, 2)*pi/a+1j*float(h))**2-float(E0)
    F = 1-g/a*(np.sum(1/d)+a*a/(2*C*pi*pi*M))
    assert abs(F) < 1e-8 and abs(np.sum(d**-2))/np.sum(abs(d)**-2) < 1e-8
def band(g, a, E0, N):
    v = []
    for j in range(N//2+1):
        c = mp.cos(2*mp.pi*j/N)
        x = brentq(lambda E: mu_f(E, g, a)-float(c), e_low(g, a), float(E0), xtol=1e-14)
        v.append(newton(lambda E: mu_m(E, g, a)-c, x, 4))
    return v+v[-2:0:-1]
def mesh_test(tag, g, a, Nref, Ntest, show):
    E0, h, m2 = branch(g, a)
    v = band(g, a, E0, Nref); ref = mp.fsum(v)/Nref
    A = mp.sqrt(2*mp.sinh(h*a)/m2)
    err = lambda N: mp.fsum(v[::Nref//N])/N-ref
    law = lambda N: (-1)**N*A*mp.mpf(N)**-1.5*mp.exp(-N*h*a)/mp.sqrt(mp.pi)
    r1, r2 = err(Ntest)/law(Ntest), err(2*Ntest)/law(2*Ntest)
    assert abs(r2-1) < 0.05 and abs(2*r2-r1-1) < 0.01   # 1/N term removed
    print(f"{tag}: mu''(E0) = {float(m2):.5f} eV^-2, A = {float(A):.5f} eV")
    print(f"{tag}: band-1 mean energy = {float(ref):.6f} eV")
    for N in show:
        print(f"{tag}: N={N} mesh error {float(err(N)):.3e} eV, law {float(law(N)):.3e} eV")
    print(f"{tag}: error/law N={Ntest}: {float(r1):.4f}, N={2*Ntest}: {float(r2):.4f}")
    return v

# delta chain, small-s and large-s expansions
a = 0.5; s = 1e-4; g = 2*C*s/a
_, h, _ = branch(g, a)
c1 = float((h*2*C*mp.pi/g-1)/s)
c2 = float((h*2*C*(2*mp.pi/a)/weak_gap(g, a)-1)/s**2)
assert abs(c1*pi**2-1) < 1e-3
assert abs(c2/(1/(6*pi**2)-3/(2*pi**4))-1) < 1e-2
print(f"s=1e-4: (h pi/kap0-1)/s = {c1:.5f}, (h/h_NFE-1)/s^2 = {c2:.6f}")
for s in (10, 50, 200):
    ha = float(branch(2*C*s/a, a)[1])*a; est = s-1-math.log(s)+1/s
    assert abs(ha-est) < 2/s**2
    print(f"s={s}: ha = {ha:.5f}, s-1-ln s+1/s = {est:.5f}, h/kap0 = {ha/s:.4f}")

# worked example, weak delta chain
g = 0.05; G = 2*pi/a; k0 = g/(2*C)
E0, h, _ = branch(g, a); Eg = float(weak_gap(g, a)); secular_double_root(g, a, E0, h)
assert abs(Eg/(2*C*G)/h-1) < 5e-4
print(f"weak: a = {a} nm, g = {g} eV nm, G = {G:.5f} nm^-1")
print(f"weak: kap0 = {k0:.5f} nm^-1, s = {k0*a:.5f}, 2g/a = {2*g/a:.4f} eV")
print(f"weak: Eg = {Eg:.6f} eV = {Eg*sc.e:.5e} J, E0 = {float(E0):.6f} eV")
print(f"weak: h exact = {float(h):.6f} nm^-1, ha = {float(h)*a:.6f}, 1/h = {float(1/h):.4f} nm")
print(f"weak: m Eg/(hbar^2 G) = {Eg/(2*C*G):.6f} nm^-1, kap0/pi = {k0/pi:.6f} nm^-1")
mesh_test("weak", g, a, 512, 64, (8, 32))

# worked example, strong delta chain
Eb = 5.0; k0 = math.sqrt(Eb/C); g = 2*C*k0
print(f"strong: Eb = {Eb} eV, kap0 = {k0:.5f} nm^-1, g = {g:.5f} eV nm")
for aa in (0.5, 2.0):
    E0, h, _ = branch(g, aa); s = k0*aa
    print(f"strong a={aa} nm: s = {s:.4f}, E0 = {float(E0):.5f} eV, h = {float(h):.5f} nm^-1")
    print(f"strong a={aa} nm: estimate {(s-1-math.log(s)+1/s)/aa:.5f} nm^-1, "
          f"ha = {float(h)*aa:.4f}, h/kap0 = {float(h)/k0:.4f}")
E0, h, _ = branch(g, a); secular_double_root(g, a, E0, h)
a90 = brentq(lambda x: branch_f(g, x)[1]-0.9*k0, 2, 10)
print(f"strong: h = 0.9 kap0 at a = {a90:.3f} nm, s = {k0*a90:.2f}")
v = mesh_test("strong", g, a, 64, 16, (2, 4))
eps1 = float(mp.fsum(v[j]*mp.cos(2*mp.pi*j/64) for j in range(64))/64)
t = 2*C*k0*k0*math.exp(-k0*a)
assert abs(-eps1/t-1) < 1e-2
print(f"strong: hopping t = {t:.5f} eV, -eps_1 = {-eps1:.5f} eV")

# plane waves at k = n pi/a + i kap: bands n and n+1 coalesce at kap = h
def pw(n, kap, a, VG, J):
    j = np.array([x for x in range(-J, J+1) if (x-n) % 2 == 0])
    H = np.diag(C*(j*pi/a+1j*kap)**2)+VG((j[:, None]-j[None, :])//2)
    e = np.linalg.eigvals(H); e = e[np.argsort(e.real)]
    return ((e[n]-e[n-1])**2).real
def coalesce(n, a, VG, J, h0):
    return brentq(lambda x: pw(n, x, a, VG, J), 0.9*h0, 1.1*h0, xtol=1e-13)
dev = []
for qm in (0.2, 0.1):   # V = 2 V1 cos(2 pi x/a), second gap is second order in V1
    V1 = qm*C*(pi/a)**2; VG = lambda d: V1*(abs(d) == 1)
    gap = math.sqrt(pw(2, 0.0, a, VG, 20)); h0 = gap/(2*C*4*pi/a)
    hh = coalesce(2, a, VG, 20, h0); dev.append(hh/h0-1)
    print(f"cosine a={a} nm V1={V1:.4f} eV: gap2 {gap:.6f} eV, h {hh:.6f} nm^-1, dev {dev[-1]:.2e}")
assert abs(dev[0]) < 1e-2 and 3.8 < dev[0]/dev[1] < 4.2

# square-well chain
V0, b = 5.0, 0.4; q0 = math.sqrt(V0/C)
def mu_sq(E, a):
    k = np.sqrt(E/C+0j); q = np.sqrt((E+V0)/C+0j); c = a-b
    return (np.cos(q*b)*np.cos(k*c)
            - (k*k+q*q)/2*b*np.sinc(q*b/pi)*c*np.sinc(k*c/pi)).real
def h_sq(a, lo, hi):
    r = minimize_scalar(lambda E: -math.log(abs(mu_sq(E, a))), bounds=(lo, hi),
                        method='bounded', options={'xatol': 1e-12})
    return math.acosh(abs(mu_sq(r.x, a)))/a
def f_sq(k):
    q = mp.sqrt(q0**2-k*k)
    return mp.exp(-k*b)*(mp.cos(q*b)+(k*k-q*q)/(2*q*k)*mp.sin(q*b))
print(f"square well: depth {V0} eV, width {b} nm")
a = 0.6; Es = np.linspace(-V0+1e-6, 15, 4000); ms = mu_sq(Es, a)
zer = [brentq(mu_sq, Es[i], Es[i+1], args=(a,)) for i in range(3999) if ms[i]*ms[i+1] < 0]
for n in (1, 2):
    h1 = h_sq(a, zer[n-1], zer[n])
    h2 = coalesce(n, a, lambda d: -V0*b/a*np.sinc(d*b/a), 121, h1)
    assert abs(h2/h1-1) < 1e-4   # plane-wave truncation
    print(f"square a={a} nm gap {n}: h {h1:.5f} nm^-1, plane waves {h2:.5f} nm^-1")
kt = mp.mpf(7)
assert abs((f_sq(kt)*mp.exp(kt*a)+f_sq(-kt)*mp.exp(-kt*a))/2-mu_sq(-C*49, a)) < 1e-11
K = lambda q: math.sqrt(q0**2-q*q)
qe = brentq(lambda q: q*math.sin(q*b/2)-K(q)*math.cos(q*b/2), 1e-6, pi/b)
qo = brentq(lambda q: q*math.cos(q*b/2)+K(q)*math.sin(q*b/2), pi/b, q0-1e-9)
levels = [-C*K(qe)**2, -C*K(qo)**2, -0.01]
for n, (q, fn, sg) in enumerate(((qe, math.cos, 1), (qo, math.sin, -1))):
    kap = K(q); edge = fn(q*b/2)
    norm = 2*(quad(lambda x: fn(q*x)**2, 0, b/2)[0]
              + quad(lambda x: edge**2*math.exp(-2*kap*x), 0, 10, points=[0.5, 2])[0])
    NN = sg*edge**2*math.exp(kap*b)/norm
    f1, f2 = mp.diff(f_sq, kap), mp.diff(f_sq, kap, 2)
    assert abs(f_sq(mp.mpf(kap))) < 1e-10 and abs(f1*NN-1) < 1e-7
    beta = float(f2/(2*f1))
    print(f"level {n+1}: Eb {-levels[n]:.5f} eV, kap {kap:.5f} nm^-1")
    print(f"level {n+1}: N+N- {NN:.4f} nm^-1, 1/f' {float(1/f1):.4f} nm^-1, beta {beta:.4f} nm")
    for aa in (10.0, 20.0, 40.0):
        hh = h_sq(aa, levels[n], levels[n+1])
        est = kap*aa-1-math.log(abs(NN)*aa)-beta/aa
        assert abs(hh*aa-est) < 0.5/aa**2 and hh < kap
        print(f"level {n+1} a={aa:.0f} nm: ha {hh*aa:.5f}, estimate {est:.5f}, h/kap {hh/kap:.4f}")
print("done: every assertion held")
```

It prints:

```
hbar^2/2m = 0.038100 eV nm^2
s=1e-4: (h pi/kap0-1)/s = 0.10132, (h/h_NFE-1)/s^2 = 0.001488
s=10: ha = 6.80954, s-1-ln s+1/s = 6.79741, h/kap0 = 0.6810
s=50: ha = 45.10839, s-1-ln s+1/s = 45.10798, h/kap0 = 0.9022
s=200: ha = 193.70671, s-1-ln s+1/s = 193.70668, h/kap0 = 0.9685
weak: a = 0.5 nm, g = 0.05 eV nm, G = 12.56637 nm^-1
weak: kap0 = 0.65617 nm^-1, s = 0.32809, 2g/a = 0.2000 eV
weak: Eg = 0.206807 eV = 3.31342e-20 J, E0 = 1.398941 eV
weak: h exact = 0.216008 nm^-1, ha = 0.108004, 1/h = 4.6295 nm
weak: m Eg/(hbar^2 G) = 0.215975 nm^-1, kap0/pi = 0.208866 nm^-1
weak: mu''(E0) = 1.09308 eV^-2, A = 0.44497 eV
weak: band-1 mean energy = 0.389763 eV
weak: N=8 mesh error 7.371e-03 eV, law 4.676e-03 eV
weak: N=32 mesh error 4.868e-05 eV, law 4.376e-05 eV
weak: error/law N=64: 1.0524, N=128: 1.0265
strong: Eb = 5.0 eV, kap0 = 11.45575 nm^-1, g = 0.87292 eV nm
strong a=0.5 nm: s = 5.7279, E0 = -3.00321 eV, h = 6.39916 nm^-1
strong a=0.5 nm: estimate 6.31423 nm^-1, ha = 3.1996, h/kap0 = 0.5586
strong a=2.0 nm: s = 22.9115, E0 = -4.55308 eV, h = 9.41278 nm^-1
strong a=2.0 nm: estimate 9.41175 nm^-1, ha = 18.8256, h/kap0 = 0.8217
strong: h = 0.9 kap0 at a = 4.245 nm, s = 48.63
strong: mu''(E0) = 3.71269 eV^-2, A = 2.56788 eV
strong: band-1 mean energy = -4.998890 eV
strong: N=2 mesh error 8.987e-04 eV, law 8.518e-04 eV
strong: N=4 mesh error 5.149e-07 eV, law 5.008e-07 eV
strong: error/law N=16: 1.0072, N=32: 1.0036
strong: hopping t = 0.03254 eV, -eps_1 = 0.03258 eV
cosine a=0.5 nm V1=0.3008 eV: gap2 0.029950 eV, h 0.015673 nm^-1, dev 2.20e-03
cosine a=0.5 nm V1=0.1504 eV: gap2 0.007512 eV, h 0.003925 nm^-1, dev 5.54e-04
square well: depth 5.0 eV, width 0.4 nm
square a=0.6 nm gap 1: h 2.83451 nm^-1, plane waves 2.83451 nm^-1
square a=0.6 nm gap 2: h 1.30772 nm^-1, plane waves 1.30772 nm^-1
level 1: Eb 3.88909 eV, kap 10.10328 nm^-1
level 1: N+N- 42.2854 nm^-1, 1/f' 42.2854 nm^-1, beta 0.0539 nm
level 1 a=10 nm: ha 93.98026, estimate 93.98039, h/kap 0.9302
level 1 a=20 nm: ha 194.32272, estimate 194.32275, h/kap 0.9617
level 1 a=40 nm: ha 395.69656, estimate 395.69657, h/kap 0.9791
level 2: Eb 1.02934 eV, kap 5.19777 nm^-1
level 2: N+N- -16.1853 nm^-1, 1/f' -16.1853 nm^-1, beta -0.4685 nm
level 2 a=10 nm: ha 45.93903, estimate 45.93788, h/kap 0.8838
level 2 a=20 nm: ha 97.19930, estimate 97.19902, h/kap 0.9350
level 2 a=40 nm: ha 200.44965, estimate 200.44958, h/kap 0.9641
done: every assertion held
```
